# Hop length and entrance rule in kinetic Monte Carlo of copper drift: verification in Python

```python
"""Mean passage time of a biased copper ion from a reflecting entrance (x=0)
to an absorbing exit (x=L), by rejection-free kinetic Monte Carlo (KMC).
Result under test, for hop length a=L/N -> 0 at fixed D, v, L:
    T = L/v - (D/v^2) * (1 - exp(-v*L/D))
D: zero-bias diffusivity, v: drift speed, N: number of hops across the film.
Lattice rates: (D/a^2)*exp(+-v*a/(2D)); the entrance has no backward hop.
Internal units: nm, s, eV, V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import expm


def continuum_time(length, diff, drift):
    peclet = drift * length / diff
    return length / drift + diff / drift**2 * np.expm1(-peclet)


def lattice_rates(n, length, diff, drift, folded=False):
    """Forward and backward rates of sites 0..n-1; site n absorbs."""
    hop = length / n
    base = diff / hop**2
    half_bias = drift * hop / (2 * diff)
    forward = np.full(n, base * np.exp(half_bias))
    backward = np.full(n, base * np.exp(-half_bias))
    if folded:
        forward[0] += backward[0]
    backward[0] = 0.0
    return forward, backward


def escape_matrix(forward, backward):
    return (np.diag(forward + backward) - np.diag(forward[:-1], 1)
            - np.diag(backward[1:], -1))


def solved_time(forward, backward):
    matrix = escape_matrix(forward, backward)
    return np.linalg.solve(matrix, np.ones(len(forward)))[0]


def lattice_formula(n, length, diff, drift, folded=False):
    hop = length / n
    base = diff / hop**2
    u = drift * hop / diff
    kp, km = base * np.exp(u / 2), base * np.exp(-u / 2)
    exited = -np.expm1(-n * u)
    if folded:
        return n / (kp - km) - 2 * base**2 * exited / ((kp - km)**2 * (kp + km))
    return n / (kp - km) - km * exited / (kp - km)**2


def simulate(forward, backward, walkers, rng):
    """Every event is a hop; returns passage times and hop counts."""
    n = len(forward)
    total = forward + backward
    probability = forward / total
    site = np.zeros(walkers, dtype=int)
    clock = np.zeros(walkers)
    times, hops, step = [], [], 0
    while site.size:
        clock += rng.standard_exponential(site.size) / total[site]
        site += np.where(rng.random(site.size) < probability[site], 1, -1)
        step += 1
        done = site == n
        if done.any():
            times.append(clock[done])
            hops.append(np.full(np.count_nonzero(done), step))
            site, clock = site[~done], clock[~done]
    return np.concatenate(times), np.concatenate(hops)


def standard_error(sample):
    return sample.std(ddof=1) / np.sqrt(sample.size)


# Rough typical inputs for Cu+ in an organosilicate low-k film
temperature = 423.15      # K
field_mvcm = 0.25         # MV/cm
length = 12.0             # nm
real_hop = 0.3            # nm
barrier = 1.0             # eV
attempt = 1.0e12          # 1/s
permittivity = 3.0
walkers = 30000
rng = np.random.default_rng(20717)

k_ev = const.k / const.e
kt = k_ev * temperature
field = 0.1 * field_mvcm  # V/nm
base_rate = attempt * np.exp(-barrier / kt)
diff = real_hop**2 * base_rate
drift = diff * field / kt
peclet = drift * length / diff
n_real = round(length / real_hop)
bias = field * real_hop / kt
target = continuum_time(length, diff, drift)

# Continuum formula against a numerical boundary-value solution
for p in (0.5, peclet, 20.0):
    grid = np.linspace(0, 1, 201)
    solution = solve_bvp(lambda x, y: np.vstack((y[1], -1 - p * y[1])),
                         lambda left, right: np.array([left[1], right[0]]),
                         grid, np.zeros((2, grid.size)), tol=1e-7,
                         max_nodes=20000)
    assert solution.success
    assert np.isclose(solution.sol(0)[0], continuum_time(1, 1, p), rtol=1e-5)

# Zero-bias limit: formula and folded lattice against L^2/(2D)
diffusive = length**2 / (2 * diff)
assert np.isclose(continuum_time(length, diff, 1e-4 * diff / length),
                  diffusive, rtol=1e-4)
assert np.isclose(solved_time(*lattice_rates(40, length, diff, 0.0, True)),
                  diffusive, rtol=1e-9)

# Lattice formulas against linear solutions, and orders of convergence
for folded, expected_ratio in ((False, 2.0), (True, 4.0)):
    errors = []
    for n in (10, 40, 320, 640):
        solved = solved_time(*lattice_rates(n, length, diff, drift, folded))
        assert np.isclose(solved, lattice_formula(n, length, diff, drift, folded),
                          rtol=1e-8)
        errors.append(solved - target)
    assert abs(errors[2] / errors[3] - expected_ratio) < 0.05
    if not folded:
        leading = length / 640 / (2 * drift) * -np.expm1(-peclet)
        assert np.isclose(errors[3], leading, rtol=0.02)

# KMC on successively finer lattices
table = []
for n in (10, 20, 40, 80):
    rates = lattice_rates(n, length, diff, drift)
    times, hops = simulate(*rates, walkers, rng)
    exact = solved_time(*rates)
    error = standard_error(times)
    assert abs(times.mean() - exact) < 4 * error
    table.append((n, length / n, exact, times.mean(), error))
    if n == n_real:
        real_times, real_hops, real_rates = times, hops, rates

# Folded entrance: direct comparison of KMC with the continuum result
fold_times, _ = simulate(*lattice_rates(n_real, length, diff, drift, True),
                         walkers, rng)
fold_error = standard_error(fold_times)
assert abs(fold_times.mean() - target) < 4 * fold_error

# Spread, hop count and early exits on the physical lattice
matrix = escape_matrix(*real_rates)
first = np.linalg.solve(matrix, np.ones(n_real))
second = np.linalg.solve(matrix, 2 * first)
spread = np.sqrt(second[0] - first[0]**2)
assert np.isclose(real_times.std(ddof=1), spread, rtol=0.03)
mean_hops = np.linalg.solve(matrix, real_rates[0] + real_rates[1])[0]
assert abs(real_hops.mean() - mean_hops) < 4 * standard_error(real_hops)
early_time = first[0] / 2
early_exact = 1 - expm(-matrix * early_time)[0].sum()
early_kmc = np.mean(real_times < early_time)
assert abs(early_kmc - early_exact) < 4 * np.sqrt(
    early_exact * (1 - early_exact) / walkers)

# Random barrier heights: sampled mean against the Gaussian average
sigma = 0.05              # eV
samples = 4000
softening = np.exp(-rng.normal(0, sigma, (samples, n_real)) / kt)
forward = real_rates[0] * softening
backward = np.zeros_like(forward)
backward[:, 1:] = real_rates[1][1:] * softening[:, :-1]
matrices = np.zeros((samples, n_real, n_real))
index = np.arange(n_real)
matrices[:, index, index] = forward + backward
matrices[:, index[:-1], index[1:]] = -forward[:, :-1]
matrices[:, index[1:], index[:-1]] = -backward[:, 1:]
random_times = np.linalg.solve(matrices, np.ones((samples, n_real, 1)))[:, 0, 0]
disorder_sampled = random_times.mean() / first[0]
disorder_factor = np.exp(sigma**2 / (2 * kt**2))
assert np.isclose(disorder_sampled, disorder_factor, rtol=0.04)

# Leading image attraction, entrance and exit planes 1 nm from the metals
gap = 1.0                 # nm
image_strength = const.e / (16 * np.pi * const.epsilon_0) * 1e9 / permittivity
position = np.arange(n_real + 1) * real_hop
image = -image_strength * (1 / (gap + position) + 1 / (gap + length - position))
step_energy = np.diff(image)
image_forward = real_rates[0] * np.exp(-step_energy / (2 * kt))
image_backward = real_rates[1].copy()
image_backward[1:] *= np.exp(step_energy[:-1] / (2 * kt))
image_time = solved_time(image_forward, image_backward)
image_times, _ = simulate(image_forward, image_backward, 10000, rng)
assert abs(image_times.mean() - image_time) < 4 * standard_error(image_times)

# Further sizes of neglected effects
sheet = permittivity * const.epsilon_0 * field * 1e9 / const.e * 1e-4
high_field = 2.0          # MV/cm
high_drift = diff * 0.1 * high_field / kt
high_ratio = (continuum_time(length, diff, high_drift)
              / solved_time(*lattice_rates(n_real, length, diff, high_drift)))
wigner = (const.h * attempt / (const.k * temperature))**2 / 24
use_temperature = 378.15  # K
use_kt = k_ev * use_temperature
use_diff = real_hop**2 * attempt * np.exp(-barrier / use_kt)
use_time = solved_time(*lattice_rates(n_real, length, use_diff,
                                      use_diff * field / use_kt))
breakdown = 5.0           # MV/cm, rough

print(f"temperature: {temperature:.2f} K; kT: {kt:.5f} eV")
print(f"field: {field_mvcm:.2f} MV/cm; film: {length:.1f} nm")
print(f"voltage across film: {field * length:.3f} V")
print(f"physical hop: {real_hop:.2f} nm; hops across film: {n_real}")
print(f"barrier: {barrier:.2f} eV; attempt frequency: {attempt:.1e} 1/s")
print(f"relative permittivity: {permittivity:.1f}")
print(f"zero-bias hop rate, each direction: {base_rate:.4f} 1/s")
print(f"forward rate: {real_rates[0][0]:.4f} 1/s")
print(f"backward rate: {real_rates[1][1]:.4f} 1/s")
print(f"diffusivity D: {diff:.5f} nm2/s = {diff * 1e-14:.3e} cm2/s")
print(f"drift speed v: {drift:.5f} nm/s")
print(f"bias per hop u: {bias:.4f}; vL/D: {peclet:.4f}")
print(f"L/v: {length / drift:.3f} s")
print(f"subtracted diffusion term: {length / drift - target:.3f} s")
print(f"continuum mean time: {target:.3f} s = {target / 60:.3f} min")
print(f"zero-field mean time L^2/(2D): {diffusive:.3f} s")
print(f"ions per KMC run: {walkers}")
for n, hop, exact, mean, error in table:
    print(f"N={n}, hop {hop:.2f} nm: lattice {exact:.3f} s, "
          f"KMC {mean:.3f} +- {error:.3f} s (1 std. error)")
print(f"first-order hop correction, N={n_real}: "
      f"{real_hop / (2 * drift) * -np.expm1(-peclet):.3f} s")
print(f"folded entrance, N={n_real}: lattice "
      f"{lattice_formula(n_real, length, diff, drift, True):.3f} s, "
      f"KMC {fold_times.mean():.3f} +- {fold_error:.3f} s")
print(f"single-ion spread: solved {spread:.3f} s, "
      f"KMC {real_times.std(ddof=1):.3f} s")
print(f"mean hops per ion: solved {mean_hops:.2f}, KMC {real_hops.mean():.2f}")
print(f"exited by half the mean ({early_time:.3f} s): "
      f"solved {early_exact:.4f}, KMC {early_kmc:.4f}")
print(f"vibration trials per interior hop: "
      f"{2 * attempt / (real_rates[0][1] + real_rates[1][1]):.3e}")
print(f"time factor for +0.1 eV barrier: {np.exp(0.1 / kt):.2f}")
print(f"random barriers, sigma {sigma:.2f} eV: time factor "
      f"{disorder_factor:.3f}, sampled {disorder_sampled:.3f}")
print(f"image attraction, planes {gap:.1f} nm from metals: "
      f"{image_time:.3f} s, factor {image_time / first[0]:.3f}")
print(f"image case, KMC: {image_times.mean():.3f} +- "
      f"{standard_error(image_times):.3f} s")
print(f"ion sheet with field jump equal to applied field: {sheet:.3e} 1/cm2")
print(f"field giving u=1: {10 * kt / real_hop:.3f} MV/cm")
print(f"continuum/lattice time at {high_field:.1f} MV/cm: {high_ratio:.4f}")
print(f"fractional tunnelling correction to rate: {wigner:.2e}")
print(f"lattice mean time at {use_temperature:.2f} K: {use_time:.1f} s")
print(f"rough breakdown field: {breakdown:.1f} MV/cm; "
      f"applied/breakdown: {field_mvcm / breakdown:.3f}")
print("all assertions hold")
```

Running it gives:

```
temperature: 423.15 K; kT: 0.03646 eV
field: 0.25 MV/cm; film: 12.0 nm
voltage across film: 0.300 V
physical hop: 0.30 nm; hops across film: 40
barrier: 1.00 eV; attempt frequency: 1.0e+12 1/s
relative permittivity: 3.0
zero-bias hop rate, each direction: 1.2299 1/s
forward rate: 1.3631 1/s
backward rate: 1.1097 1/s
diffusivity D: 0.11069 nm2/s = 1.107e-15 cm2/s
drift speed v: 0.07589 nm/s
bias per hop u: 0.2057; vL/D: 8.2272
L/v: 158.129 s
subtracted diffusion term: 19.215 s
continuum mean time: 138.914 s = 2.315 min
zero-field mean time L^2/(2D): 650.483 s
ions per KMC run: 30000
N=10, hop 1.20 nm: lattice 141.716 s, KMC 141.975 +- 0.390 s (1 std. error)
N=20, hop 0.60 nm: lattice 141.596 s, KMC 141.097 +- 0.384 s (1 std. error)
N=40, hop 0.30 nm: lattice 140.574 s, KMC 140.671 +- 0.379 s (1 std. error)
N=80, hop 0.15 nm: lattice 139.824 s, KMC 139.805 +- 0.377 s (1 std. error)
first-order hop correction, N=40: 1.976 s
folded entrance, N=40: lattice 138.804 s, KMC 138.661 +- 0.376 s
single-ion spread: solved 65.695 s, KMC 65.658 s
mean hops per ion: solved 343.22, KMC 343.44
exited by half the mean (70.287 s): solved 0.0914, KMC 0.0931
vibration trials per interior hop: 8.088e+11
time factor for +0.1 eV barrier: 15.52
random barriers, sigma 0.05 eV: time factor 2.560, sampled 2.565
image attraction, planes 1.0 nm from metals: 171.878 s, factor 1.223
image case, KMC: 172.448 +- 0.935 s
ion sheet with field jump equal to applied field: 4.145e+11 1/cm2
field giving u=1: 1.215 MV/cm
continuum/lattice time at 2.0 MV/cm: 1.1063
fractional tunnelling correction to rate: 5.36e-04
lattice mean time at 378.15 K: 3329.8 s
rough breakdown field: 5.0 MV/cm; applied/breakdown: 0.050
all assertions hold
```
